**Beside "mobility of the minority hole".** In an n-type GaAs 2DEG let e > 0 and let the field E > 0 point along +x. In the steady state each hole obeys

eE = e v_h/μ_h0 + ξn(v_h − v_e).

The first friction term is due to lattice and impurities, the second to electrons of sheet density n; both are taken as linear in velocity. The hole density p is taken in the limit p/n → 0, so the holes change neither E nor the electron drift v_e = −μ_n E, with μ_n > 0. Setting μ_eh = e/(nξ) gives

μ_h = v_h/E = μ_h0(μ_eh − μ_n)/(μ_h0 + μ_eh).

Holes therefore move against the field when μ_n > μ_eh.

**Beside "the Einstein relation fails".** Let E = 0 and let the holes be nondegenerate. The gradient exerts the force −kT(dp/dx)/p on each hole but does not drive the electrons, so v_e = 0 in the same limit. From p v_h = −D_h dp/dx,

D_h = (kT/e)M, M = μ_h0 μ_eh/(μ_h0 + μ_eh) > 0.

The field, in contrast, drives both carriers. Hence M − μ_h = M μ_n/μ_eh > 0, and eD_h/(kT) differs from μ_h.

**Problem.** These data are made for the exercise and rounded. At T = 77 K, with n = 3 × 10¹¹ cm⁻² and E = 20 V/cm, a hole packet is followed for t = 2 ns.

- Its centroid moves 2.7 ± 0.1 µm against the field.
- Its variance along x grows by w = 8.8 ± 0.3 µm².
- The electron mobility is μ_n = 6.0 ± 0.2 m²/(V s).

Find μ_h0 and ξ. The errors are independent standard uncertainties; T, n, E and t are taken as error-free.

**Beside "from the packet".** For uniform μ_h, D_h and lifetime, the centroid shifts by s = μ_h E t and the variance grows by w = 2D_h t. Here s is negative, so

μ_h = s/(Et) = −0.675 m²/(V s),
M = ew/(2kTt) = 0.332 m²/(V s).

**Beside "solve for the parameters".** The difference M − μ_h = M μ_n/μ_eh yields μ_eh; then 1/μ_h0 = 1/M − 1/μ_eh yields μ_h0:

μ_eh = μ_n M/(M − μ_h) = 1.98 m²/(V s),
μ_h0 = μ_n M/S = 0.398 m²/(V s), S = μ_n + μ_h − M.

Finally, ξ = e/(nμ_eh) = 2.70 × 10⁻³⁵ J s.

**Beside "errors".** Let r_s, r_w and r_n be the relative uncertainties of |s|, w and μ_n. Since μ_h ∝ s and M ∝ w, differentiating the logarithms gives, to first order,

δμ_eh/μ_eh = δμ_n/μ_n + [μ_h/(M − μ_h)](δs/s − δw/w),
δμ_h0/μ_h0 = [−(M − μ_h)δμ_n/μ_n + (μ_n + μ_h)δw/w − μ_h δs/s]/S.

Independent errors add in quadrature:

r_eh² = r_n² + [μ_h/(M − μ_h)]²(r_s² + r_w²),
r_h0² = [(M − μ_h)²r_n² + (μ_n + μ_h)²r_w² + μ_h²r_s²]/S².

With n error-free, ξ has the relative uncertainty r_eh.

**Answer.** μ_h0 = 0.398 ± 0.015 m²/(V s), and ξ = 2.70 × 10⁻³⁵ J s with a relative uncertainty of 4.7 %. The inferred μ_eh = 1.98 ± 0.09 m²/(V s) lies below μ_n, as the reversed drift requires.